# Negative Compressibility and Quantum Capacitance of a Hartree-Fock Two-Dimensional Electron Gas: a numerical check

```python
"""
Result under test: for a uniform, unpolarised, ideal 2D electron gas in
Hartree-Fock theory, dmu/dn = (pi hbar^2/m) (1 - sqrt(2) rs/pi).
It is negative above rs = pi/sqrt(2), and so is C_q = e^2 dn/dmu.

Effective atomic units are used internally: hbar = m = e^2/(4 pi eps) = 1.
Length unit: a = 4 pi eps hbar^2/(m e^2); n = 1/(pi rs^2).
kf: Fermi wavenumber; mu: chemical potential without gate electrostatics.
Quantum length: d_q = (dmu/dn)/(4 pi); total capacitance = eps/(d + d_q).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j1
from pyscf.dft import libxc

pi = np.pi


def gauss(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lower + (upper - lower) * (x + 1) / 2, w * (upper - lower) / 2


angle_a, weight_a = gauss(0, pi / 2, 200)
angle_b, weight_b = gauss(pi / 2, pi, 200)
angles = np.concatenate([angle_a, angle_b])
angle_weights = np.concatenate([weight_a, weight_b])


def density(rs):
    return 1 / (pi * rs**2)


def second_difference(function, n, relative_step=0.01):
    h = relative_step * n
    return (function(n + h) - 2 * function(n) + function(n - h)) / h**2


def self_energy(k, kf, gate=None):
    """Fock integral over the occupied disc, in polar coordinates about k.
    A metal gate at distance gate multiplies V(q) by 1-exp(-2 q gate)."""
    k = np.asarray(k)[..., None]
    root = np.sqrt(np.maximum(kf**2 - (k * np.sin(angles))**2, 0))
    chord = root - k * np.cos(angles)
    if gate is not None:
        chord = chord + np.expm1(-2 * gate * chord) / (2 * gate)
    return -(chord @ angle_weights) / pi


def energy_density(n, polarised=False, gate=None):
    """Hartree-Fock energy per area by summing over occupied states."""
    spins = 1 if polarised else 2
    kf = np.sqrt(4 * pi * n / spins)
    k, w = gauss(0, kf, 80)
    level = k**2 / 2 + self_energy(k, kf, gate) / 2
    return spins * np.sum(w * k * level) / (2 * pi)


def stiffness_formula(n):
    rs = 1 / np.sqrt(pi * n)
    return pi * (1 - np.sqrt(2) * rs / pi)


def chemical_potential(n):
    kf = np.sqrt(2 * pi * n)
    return kf**2 / 2 + float(self_energy(kf, kf))


# Energy sums against the derived stiffness, edge level and energy.
for rs in (0.7, 2.0, 3.0, 6.0):
    n = density(rs)
    kf = np.sqrt(2 * pi * n)
    assert abs(second_difference(energy_density, n)
               - stiffness_formula(n)) < 2e-4
    h = 0.001 * n
    slope = (energy_density(n + h) - energy_density(n - h)) / (2 * h)
    assert abs(slope - (kf**2 / 2 - 2 * kf / pi)) < 2e-5
    assert abs(chemical_potential(n) - slope) < 2e-5
    assert abs(energy_density(n) / n
               - (kf**2 / 4 - 4 * kf / (3 * pi))) < 1e-5

critical_rs = brentq(
    lambda r: second_difference(energy_density, density(r)), 1, 4)
assert abs(critical_rs - pi / np.sqrt(2)) < 2e-4

# Polarised competitor, also from sums over its occupied states.
polarisation_rs = brentq(
    lambda r: energy_density(density(r), True)
    - energy_density(density(r)), 1, 3)
assert abs(polarisation_rs
           - 3 * pi * (np.sqrt(2) + 1) / (8 * np.sqrt(2))) < 2e-4
polarised_critical_rs = brentq(
    lambda r: second_difference(
        lambda n: energy_density(n, True), density(r)), 2, 5)
assert abs(polarised_critical_rs - pi) < 2e-4


# Logarithmic divergence of the Fock slope at the Fermi edge.
def edge_slope(delta):
    return float(self_energy(1 - 0.9 * delta, 1)
                 - self_energy(1 - 1.1 * delta, 1)) / (0.2 * delta)


slope_gain = edge_slope(1e-4) - edge_slope(1e-3)
assert abs(slope_gain - np.log(10) / pi) < 5e-3

theta, theta_weights = gauss(0, pi / 2, 48)


def exchange_average(factor, n):
    q = 2 * np.sqrt(2 * pi * n) * np.sin(theta)
    return np.sum(theta_weights * np.sin(theta) * factor(q))


# A modified interaction tests the exchange average without scaling laws.
for test_gate in (0.5, 1.5, 5.0):
    n = density(3.0)
    average = exchange_average(
        lambda q: 1 - np.exp(-2 * q * test_gate), n)
    direct = second_difference(
        lambda v: energy_density(v, gate=test_gate), n)
    predicted = pi - 2 * average / np.sqrt(2 * pi * n)
    assert abs(direct - predicted) < 3e-4

# Rough parameters of a gated GaAs quantum well.
mass_ratio, permittivity_ratio = 0.067, 12.9
density_cm2, gate_nm, well_nm, temperature_K = 2e10, 100.0, 10.0, 0.3
barrier_eV, gap_eV, mobility_cm2 = 0.2, 1.5, 2e5
mass = mass_ratio * const.m_e
eps = permittivity_ratio * const.epsilon_0
a_m = 4 * pi * eps * const.hbar**2 / (mass * const.e**2)
a_nm = a_m * 1e9
energy_meV = const.hbar**2 / (mass * a_m**2) / const.e * 1e3
n0 = density_cm2 * 1e4 * a_m**2
rs0 = 1 / np.sqrt(pi * n0)
kf0 = np.sqrt(2 * pi * n0)
gate = gate_nm / a_nm
width = well_nm / a_nm


def length_nm(stiffness):
    return stiffness / (4 * pi) * a_nm


def capacitance_nF_cm2(distance_nm):
    return eps / (distance_nm * 1e-9) * 1e5


dq_nm = length_nm(stiffness_formula(n0))


# Solve the gate equation for density, then differentiate charge by voltage.
def voltage(n):
    return 4 * pi * gate * n + chemical_potential(n)


v0, dv = voltage(n0), 1e-3 * 4 * pi * gate * n0
n_up = brentq(lambda n: voltage(n) - v0 - dv, 0.9 * n0, 1.1 * n0)
n_down = brentq(lambda n: voltage(n) - v0 + dv, 0.9 * n0, 1.1 * n0)
gate_capacitance = (n_up - n_down) / (2 * dv)
series_capacitance = 1 / (4 * pi * (gate + dq_nm / a_nm))
assert abs(gate_capacitance / series_capacitance - 1) < 1e-5


# Correlation from a published 2D functional; 2D exchange checks its units.
def functional_energy(name, n):
    return float(libxc.eval_xc(name, np.array([n]))[0][0])


assert abs(functional_energy('LDA_X_2D,', n0)
           + 4 * kf0 / (3 * pi)) < 1e-6


def correlation_density(n):
    return n * functional_energy(',LDA_C_2D_AMGB', n)


correlation_nm = length_nm(second_difference(correlation_density, n0))
correlated_rs = brentq(
    lambda r: stiffness_formula(density(r))
    + second_difference(correlation_density, density(r)), 1, 4)
spin_density = (np.array([n0 * (1 - 1e-9)]), np.array([n0 * 1e-9]))
polarised_corr = float(libxc.eval_xc(
    ',LDA_C_2D_AMGB', spin_density, spin=1)[0][0])
hf_gap = (energy_density(n0, True) - energy_density(n0)) / n0
correlated_gap = hf_gap + polarised_corr - correlation_density(n0) / n0
assert hf_gap < 0 < correlated_gap

# Finite thickness: lowest state of an infinite square well.
z = (np.arange(400) + 0.5) / 400
profile = 2 * np.sin(pi * z)**2 / 400
separation = np.abs(z[:, None] - z[None, :]) * width


def well_factor(q_values):
    return np.array([profile @ np.exp(-q * separation) @ profile
                     for q in q_values])


well_average = exchange_average(well_factor, n0)
thickness_nm = length_nm(2 / kf0 * (1 - well_average))
gate_average = exchange_average(lambda q: 1 - np.exp(-2 * q * gate), n0)
screening_nm = length_nm(2 / kf0 * (1 - gate_average))
charge_fraction = z - np.sin(2 * pi * z) / (2 * pi)
offset_nm = -np.mean(charge_fraction * (1 - charge_fraction)) * well_nm
pair_offset_nm = -0.5 * (profile @ separation @ profile) * a_nm
assert abs(offset_nm - pair_offset_nm) < 1e-3

# Full gate field across the well overestimates its polarisation.
points = 600
step = width / (points + 1)
position = step * np.arange(1, points + 1) - width / 2
_, state = eigh_tridiagonal(
    1 / step**2 + 4 * pi * n0 * position,
    -np.ones(points - 1) / (2 * step**2), select='i', select_range=(0, 0))
centroid_nm = abs(np.sum(state[:, 0]**2 * position)) * a_nm
polarisation_nm = -3 * centroid_nm

# Finite temperature: ideal free energy plus first-order exchange.
kT = const.k * temperature_K / const.e * 1e3 / energy_meV
fractions, fraction_weights = gauss(0, 1, 100)
scaled_r = np.linspace(1e-6, 300, 6001)


def real_space_exchange(n, temperature):
    kf = np.sqrt(2 * pi * n)
    r = scaled_r / kf
    if temperature == 0:
        density_matrix = kf * j1(kf * r) / (pi * r)
    else:
        fermi = pi * n
        mu = fermi + temperature * np.log1p(-np.exp(-fermi / temperature))
        levels = mu + temperature * np.log(1 / fractions - 1)
        k = np.sqrt(2 * np.maximum(levels, 0))
        density_matrix = (fraction_weights * k) @ j1(
            k[:, None] * r) / (pi * r)
    return -pi / 2 * simpson(density_matrix**2, x=r)


cold_exchange = real_space_exchange(n0, 0)
# The finite radial range omits less than one part in 100000.
assert abs(cold_exchange / n0 + 4 * kf0 / (3 * pi)) < 1e-5
warm = second_difference(lambda n: real_space_exchange(n, kT), n0, 0.03)
cold = second_difference(lambda n: real_space_exchange(n, 0), n0, 0.03)
ideal_change = pi / np.expm1(pi * n0 / kT)
thermal_nm = length_nm(ideal_change + warm - cold)

confinement_eV = pi**2 / (2 * width**2) * energy_meV / 1e3
mass_rise = 2 * confinement_eV / gap_eV
nonparabolic_nm = a_nm / 4 * (1 / (1 + mass_rise) - 1)
corrected_nm = (dq_nm + correlation_nm + thickness_nm + screening_nm
                + polarisation_nm + thermal_nm + nonparabolic_nm)
field_MV_cm = const.e * density_cm2 * 1e4 / eps / 1e8
tunnel_exponent = (2 * gate_nm * 1e-9
                   * np.sqrt(2 * mass * barrier_eV * const.e) / const.hbar)
broadening_meV = const.hbar / (mass * mobility_cm2 * 1e-4) * 1e3
fermi_meV = pi * n0 * energy_meV
exchange_meV = -4 * kf0 / (3 * pi) * energy_meV
critical_density = density(pi / np.sqrt(2)) / a_m**2 / 1e4
geometric_C = capacitance_nF_cm2(gate_nm)
total_C = capacitance_nF_cm2(gate_nm + dq_nm)

print(f"HF critical rs, numerical: {critical_rs:.5f}")
print(f"pi/sqrt(2): {pi / np.sqrt(2):.5f}")
print(f"HF polarisation crossing rs: {polarisation_rs:.4f}")
print(f"Polarised HF critical rs: {polarised_critical_rs:.4f}")
print(f"Critical rs with AMGB correlation: {correlated_rs:.4f}")
print(f"Fock edge-slope gain per decade: {slope_gain:.4f} (eff. a.u.)")
print(f"Mass ratio: {mass_ratio:.3f}")
print(f"Relative permittivity: {permittivity_ratio:.1f}")
print(f"Density: {density_cm2:.2e} cm^-2")
print(f"Gate-to-centroid distance: {gate_nm:.1f} nm")
print(f"Well width: {well_nm:.1f} nm")
print(f"Temperature: {temperature_K:.2f} K")
print(f"Effective Bohr radius: {a_nm:.3f} nm")
print(f"Effective Hartree: {energy_meV:.3f} meV")
print(f"Example rs: {rs0:.3f}")
print(f"Fermi wavenumber: {kf0 / a_nm:.5f} nm^-1")
print(f"Critical density: {critical_density:.3e} cm^-2")
print(f"Fermi energy: {fermi_meV:.4f} meV")
print(f"Kinetic energy per electron: {fermi_meV / 2:.4f} meV")
print(f"Exchange energy per electron: {exchange_meV:.4f} meV")
print(f"HF chemical potential: {chemical_potential(n0)*energy_meV:.4f} meV")
print(f"Kinetic quantum length: {a_nm / 4:.3f} nm")
print(f"Exchange quantum length: {dq_nm - a_nm / 4:.3f} nm")
print(f"HF quantum length: {dq_nm:.3f} nm")
print(f"Quantum capacitance: {capacitance_nF_cm2(dq_nm):.1f} nF/cm^2")
print(f"Geometric capacitance: {geometric_C:.3f} nF/cm^2")
print(f"Total HF capacitance: {total_C:.3f} nF/cm^2")
print(f"Capacitance increase: {100*(total_C/geometric_C-1):.3f} percent")
for sample in (2e11, 1e11, 5e10, 1e10):
    n = sample * 1e4 * a_m**2
    print(f"Scan n={sample:.1e} cm^-2: rs={1/np.sqrt(pi*n):.3f}, "
          f"d_q={length_nm(stiffness_formula(n)):.3f} nm")
print(f"Polarised minus unpolarised, HF: {hf_gap*energy_meV:.4f} meV")
print(f"Same with correlation: {correlated_gap*energy_meV:.4f} meV")
print(f"Correlation length change: {correlation_nm:.3f} nm")
print(f"Thickness exchange change: {thickness_nm:.3f} nm")
print(f"Gate-screening change: {screening_nm:.3f} nm")
print(f"Thermal change: {thermal_nm:.4f} nm")
print(f"Well-polarisation estimate: {polarisation_nm:.4f} nm")
print(f"Nonparabolicity estimate: {nonparabolic_nm:.3f} nm")
print(f"Quantum length with corrections: {corrected_nm:.3f} nm")
print(f"Geometric thickness offset: {offset_nm:.3f} nm")
print(f"Gate field: {field_MV_cm:.5f} MV/cm")
print(f"Rough barrier height: {barrier_eV:.2f} eV")
print(f"Tunnelling exponent, full flat barrier: {tunnel_exponent:.1f}")
print(f"Rough band gap: {gap_eV:.2f} eV")
print(f"Infinite-well confinement energy: {confinement_eV:.4f} eV")
print(f"Rough mobility: {mobility_cm2:.1e} cm^2/Vs")
print(f"hbar/transport time: {broadening_meV:.4f} meV")
print("checks complete")
```

Output:

```
HF critical rs, numerical: 2.22143
pi/sqrt(2): 2.22144
HF polarisation crossing rs: 2.0111
Polarised HF critical rs: 3.1416
Critical rs with AMGB correlation: 2.0339
Fock edge-slope gain per decade: 0.7321 (eff. a.u.)
Mass ratio: 0.067
Relative permittivity: 12.9
Density: 2.00e+10 cm^-2
Gate-to-centroid distance: 100.0 nm
Well width: 10.0 nm
Temperature: 0.30 K
Effective Bohr radius: 10.189 nm
Effective Hartree: 10.956 meV
Example rs: 3.916
Fermi wavenumber: 0.03545 nm^-1
Critical density: 6.214e+10 cm^-2
Fermi energy: 0.7146 meV
Kinetic energy per electron: 0.3573 meV
Exchange energy per electron: -1.6794 meV
HF chemical potential: -1.8045 meV
Kinetic quantum length: 2.547 nm
Exchange quantum length: -4.490 nm
HF quantum length: -1.943 nm
Quantum capacitance: -5879.9 nF/cm^2
Geometric capacitance: 114.219 nF/cm^2
Total HF capacitance: 116.482 nF/cm^2
Capacitance increase: 1.981 percent
Scan n=2.0e+11 cm^-2: rs=1.238, d_q=1.127 nm
Scan n=1.0e+11 cm^-2: rs=1.751, d_q=0.539 nm
Scan n=5.0e+10 cm^-2: rs=2.476, d_q=-0.292 nm
Scan n=1.0e+10 cm^-2: rs=5.537, d_q=-3.802 nm
Polarised minus unpolarised, HF: -0.3383 meV
Same with correlation: 0.1229 meV
Correlation length change: -0.796 nm
Thickness exchange change: 0.471 nm
Gate-screening change: 0.023 nm
Thermal change: 0.0058 nm
Well-polarisation estimate: -0.0325 nm
Nonparabolicity estimate: -0.177 nm
Quantum length with corrections: -2.449 nm
Geometric thickness offset: -1.033 nm
Gate field: 0.00281 MV/cm
Rough barrier height: 0.20 eV
Tunnelling exponent, full flat barrier: 118.6
Rough band gap: 1.50 eV
Infinite-well confinement energy: 0.0561 eV
Rough mobility: 2.0e+05 cm^2/Vs
hbar/transport time: 0.0864 meV
checks complete
```
